# Photodetachment thresholds modified by polarization and permanent-dipole tails: a program that tests the result

```python
# Threshold laws of photodetachment with long-range tails (Hartree atomic units).
# (A) tail -alpha/(2 r^4), exit wave l, momentum k, photon energy omega:
#     sigma = A omega k^(2l+1) [1 - 4 alpha k^2 ln k/((2l-1)(2l+1)(2l+3)) + C k^2 + ...]
# (B) tail -mu cos(theta)/r^2: L^2 - 2 mu cos(theta) has eigenvalues Lam = lam(lam+1);
#     sigma ~ k^(2 lam+1) if Lam > -1/4, otherwise, with nu = sqrt(-Lam-1/4),
#     sigma ~ 1/[cosh(pi nu) - cos(2 nu ln k + const)], as long as only one
#     channel has Lam < -1/4 (mu below 3.79 e a0, where m = +-1 turns critical).
# Model: well of depth DEPTH for r < R, only the stated tail for r > R.
# phi = regular solution, f = Jost solution (outgoing wave of unit amplitude),
# F = f phi' - f' phi at r = R.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn

R, DEPTH, ALPHA, RMAX = 2.0, 1.4, 5.0, 80.0
GRID = np.linspace(R, RMAX, 3901)
nodes, weights = np.polynomial.legendre.leggauss(40)
X_IN, W_IN = 0.5 * R * (nodes + 1), 0.5 * R * weights


def twice_potential(r, cent, alpha, c6):
    """Twice the outer potential, centrifugal term cent/r^2 included."""
    return cent / r**2 - alpha / r**4 - 2 * c6 / r**6


def inner(l, energy, r):
    """Regular solution in the well and its derivative."""
    q = np.sqrt(2 * (DEPTH + energy))
    j = spherical_jn(l, q * r)
    return r * j, j + q * r * spherical_jn(l, q * r, derivative=True)


def jost(cent, k, alpha=0.0, c6=0.0, rtol=1e-13):
    """f and f' at R, up to a constant phase: series far out, then inward ODE."""
    x = 30.0
    r0 = x / k
    b = [1.0 + 0j]
    for n in range(1, 31):
        older = b[n - 3] if n >= 3 else 0.0
        b.append(((n * (n - 1) - cent) * b[n - 1] + alpha / r0**2 * older)
                 / (2j * x * n))
    b = np.array(b)
    start = [b.sum(), 1j * k * b.sum() - (np.arange(31) * b).sum() / r0]

    def rhs(r, y):
        return [y[1], (twice_potential(r, cent, alpha, c6) - k * k) * y[0]]
    sol = solve_ivp(rhs, (r0, R), start, method="DOP853", rtol=rtol, atol=1e-30)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def bound_orbital(l, alpha, c6):
    """Energy and normalized lowest orbital on the inner nodes and outer grid."""
    def inward(energy, points=None):
        def rhs(r, y):
            w = twice_potential(r, l * (l + 1), alpha, c6) - 2 * energy
            return [y[1], w * y[0]]
        return solve_ivp(rhs, (RMAX, R), [1.0, -np.sqrt(-2 * energy)],
                         method="DOP853", rtol=1e-11, atol=1e-12, t_eval=points).y

    def mismatch(energy):
        y = inward(energy)[:, -1]
        u, du = inner(l, energy, R)
        return (y[0] * du - y[1] * u) / np.hypot(y[0], y[1])
    energy = brentq(mismatch, -DEPTH + 0.01, -1e-3, xtol=1e-12)
    outer = inward(energy, GRID[::-1])[0][::-1]
    outer = outer / outer[0]
    inside = inner(l, energy, X_IN)[0] / inner(l, energy, R)[0]
    norm = np.sqrt(W_IN @ inside**2 + simpson(outer**2, x=GRID))
    return energy, inside / norm, outer / norm


def detachment(l_i, l_f, ks, alpha, c6=0.0):
    """Initial energy, cross section (a0^2), squared radial dipole per hartree."""
    ks = np.asarray(ks, float)
    e_b, p_in, p_out = bound_orbital(l_i, alpha, c6)
    u, du = inner(l_f, ks**2 / 2, R)
    h = GRID[1] - GRID[0]
    cent = l_f * (l_f + 1)
    w_full = twice_potential(GRID, cent, alpha, c6)
    w_half = twice_potential(GRID[:-1] + h / 2, cent, alpha, c6)
    phi = np.empty((len(GRID), len(ks)))
    phi[0] = u
    y, z = u.copy(), du.copy()
    k2 = ks**2
    for i in range(len(GRID) - 1):      # fixed steps: errors stay smooth in k^2
        wa, wm, wb = w_full[i] - k2, w_half[i] - k2, w_full[i + 1] - k2
        z1 = wa * y
        y2, z2 = z + h / 2 * z1, wm * (y + h / 2 * z)
        y3, z3 = z + h / 2 * z2, wm * (y + h / 2 * y2)
        y4, z4 = z + h * z3, wb * (y + h * y3)
        y, z = y + h / 6 * (z + 2 * y2 + 2 * y3 + y4), z + h / 6 * (z1 + 2 * z2 + 2 * z3 + z4)
        phi[i + 1] = y
    dip = simpson((p_out * GRID)[:, None] * phi, x=GRID, axis=0)
    dip = dip + np.array([W_IN @ (p_in * X_IN * inner(l_f, k * k / 2, X_IN)[0])
                          for k in ks])
    jf = np.array([jost(cent, k, alpha, c6) for k in ks])
    big_f = jf[:, 0] * du - jf[:, 1] * u
    strength = 2 * ks / np.pi * dip**2 / abs(big_f)**2
    omega = ks**2 / 2 - e_b
    angular = max(l_i, l_f) / (3 * (2 * l_i + 1))
    sigma = 4 * np.pi**2 * const.fine_structure * omega * angular * strength
    return e_b, sigma, strength


def reduced_log(e_b, sigma, ks, l_f):
    return np.log(sigma / ((ks**2 / 2 - e_b) * ks**(2 * l_f + 1)))


def log_coefficient(g, ks):
    """Coefficient of k^2 ln k from k, 2k, 4k; two estimates are then combined.

    This removes the O(k) error of the s wave; for l >= 1 an O(k^2) error remains.
    """
    b = [(g[j + 2] - 5 * g[j + 1] + 4 * g[j]) / (12 * ks[j]**2 * np.log(2))
         for j in (0, 1)]
    return 2 * b[0] - b[1]


print(f"well radius {R} a0, depth {DEPTH} hartree, alpha {ALPHA} a0^3")

# Continuum normalization against diagonalization in a large box, 1p -> s
step, box = 0.02, 300.0
rb = step * np.arange(1, int(round(box / step)))
v = np.where(rb < R - step / 4, -DEPTH, -ALPHA / (2 * rb**4))
v[np.argmin(abs(rb - R))] = 0.5 * (-DEPTH - ALPHA / (2 * R**4))
off = -np.ones(len(rb) - 1) / (2 * step**2)
_, vp = eigh_tridiagonal(1 / step**2 + v + 1 / rb**2, off, select="i", select_range=(0, 0))
es, vs = eigh_tridiagonal(1 / step**2 + v, off, select="i", select_range=(8, 10))
box_strength = (vs[:, 1] @ (rb * vp[:, 0]))**2 / ((es[2] - es[0]) / 2)
k_box = np.sqrt(2 * es[1])
jost_strength = detachment(1, 0, [k_box], ALPHA)[2][0]
print(f"1p->s squared radial dipole at k = {k_box:.5f} (a0^2/hartree):")
print(f"  box diagonalization {box_strength:.4f}, Jost formula {jost_strength:.4f}")
assert abs(box_strength / jost_strength - 1) < 0.01

# Coefficient of k^2 ln k for three exit waves
k_small = 0.00025 * np.array([1.0, 2.0, 4.0, 8.0])
k_table = np.array([0.01, 0.02, 0.05])
print("coefficient of k^2 ln k (a0^2): numerical, formula")
for l_i, l_f, name in ((1, 0, "1p->s"), (0, 1, "1s->p"), (1, 2, "1p->d")):
    ks = np.concatenate([k_small, k_table]) if l_f == 0 else k_small
    e_b, sigma, _ = detachment(l_i, l_f, ks, ALPHA)
    g = reduced_log(e_b, sigma, ks, l_f)
    found = log_coefficient(g, ks)
    formula = -4 * ALPHA / ((2 * l_f - 1) * (2 * l_f + 1) * (2 * l_f + 3))
    print(f"  {name}: {found:.4f}, {formula:.4f}; binding {-e_b:.5f} hartree")
    assert abs(found / formula - 1) < 0.01
    if l_f == 0:
        s_data = (e_b, sigma, g, ks, formula)

# Controls: no tail gives no logarithm; an r^-6 tail leaves the coefficient alone
e0, sig0, _ = detachment(1, 0, k_small, 0.0)
no_tail = log_coefficient(reduced_log(e0, sig0, k_small, 0), k_small)
e6, sig6, _ = detachment(1, 0, k_small, ALPHA, c6=10.0)
with_c6 = log_coefficient(reduced_log(e6, sig6, k_small, 0), k_small)
print(f"1p->s coefficient without tail: {no_tail:.4f} a0^2")
print(f"1p->s coefficient with added -10/r^6: {with_c6:.4f} a0^2")
assert abs(no_tail) < 0.01
assert abs(with_c6 / s_data[4] - 1) < 0.01

# Worked s-wave table: Wigner constant and C come from k = 0.0005 and 0.001 only;
# this C absorbs part of the k^3 term and lies about 0.02 a0^2 below its k -> 0 limit
e_b, sigma, g, ks, b = s_data
shape = ks**2 * np.log(ks)
C = ((g[2] - g[1]) - b * (shape[2] - shape[1])) / (ks[2]**2 - ks[1]**2)
lnA = g[1] - b * shape[1] - C * ks[1]**2
print(f"1p->s: A = {np.exp(lnA):.5f} a.u., C = {C:.3f} a0^2")
print("k (1/a0), sigma (a0^2), sigma/Wigner, corrected law, log term, C k^2")
for i in range(4, 7):
    ratio = np.exp(g[i] - lnA)
    law = 1 + b * shape[i] + C * ks[i]**2
    print(f"  {ks[i]:.2f}  {sigma[i]:.6f}  {ratio:.6f}  {law:.6f}  "
          f"{b * shape[i]:.6f}  {C * ks[i]**2:.6f}")
    if ks[i] < 0.03:
        assert abs(ratio - law) < 0.1 * abs(b * shape[i])
a0 = const.physical_constants["Bohr radius"][0]
print(f"sigma at k = {ks[5]:.2f}: {sigma[5] * a0**2 / 1e-22:.4f} Mb, "
      f"electron energy {ks[5]**2 / 2 * const.physical_constants['Hartree energy in eV'][0] * 1e3:.3f} meV")


# Point dipole: angular eigenvalues, cos(theta) elements by quadrature
def angular_channels(mu, n):
    leg = np.array([np.sqrt(l + 0.5) * np.polynomial.legendre.Legendre.basis(l)(nodes)
                    for l in range(n)])
    cosine = (leg * weights * nodes) @ leg.T
    ls = np.arange(n)
    return np.linalg.eigh(np.diag(ls * (ls + 1.0)) - 2 * mu * cosine)


assert abs(angular_channels(0.05, 12)[0][0] / (-2 * 0.05**2 / 3) - 1) < 0.01
mu_c = brentq(lambda m: angular_channels(m, 12)[0][0] + 0.25, 0.1, 1.5)
debye = const.e * a0 / (1e-21 / const.c)
print(f"critical dipole {mu_c:.5f} e a0 = {mu_c * debye:.4f} debye")


def dipole_strengths(mu, k, n=5):
    """Partial dipole strengths; the photon feeds only l = 1 inside the well."""
    lam_op, vec = angular_channels(mu, n)
    orbital = np.sqrt(2 / R) * np.sin(np.pi * X_IN / R)
    d = np.zeros(n)
    d[1] = W_IN @ (orbital * X_IN * inner(1, k * k / 2, X_IN)[0]) / np.sqrt(3)
    reg = [inner(l, k * k / 2, R) for l in range(n)]
    mat, size = np.empty((n, n), complex), np.empty(n)
    for i in range(n):
        f, df = jost(lam_op[i], k, rtol=1e-12)
        size[i] = abs(f)
        for l in range(n):
            mat[i, l] = vec[l, i] * (f * reg[l][1] - df * reg[l][0]) / size[i]
    amp = np.linalg.solve(mat.T, d) / size
    return 2 * k / np.pi * abs(amp)**2


print("below critical: mu (e a0), Lam_0, lam_0, exponent formula, numerical")
for mu in (0.2, 0.4):
    kd = 1e-6 * np.array([1.0, 2.0, 4.0])
    parts = np.array([dipole_strengths(mu, k) for k in kd])
    lam_op = angular_channels(mu, 5)[0]
    expo = 2 * np.sqrt(lam_op + 0.25)
    slope = np.log(parts[1].sum() / parts[0].sum()) / np.log(2)
    slope1 = np.log(parts[1, 1] / parts[0, 1]) / np.log(2)
    print(f"  {mu}  {lam_op[0]:.6f}  {(expo[0] - 1) / 2:.6f}  {expo[0]:.5f}  {slope:.5f}")
    print(f"     second channel exponent: formula {expo[1]:.5f}, numerical {slope1:.5f}")
    assert abs(slope - expo[0]) < 1e-3 and abs(slope1 - expo[1]) < 1e-3
    if mu == 0.4:
        rest = np.log(parts[:, 0]) - expo[0] * np.log(kd)
        growth = np.log((rest[2] - rest[1]) / (rest[1] - rest[0])) / np.log(2)
        print(f"     power of the relative correction: {growth:.4f}")
        assert abs(growth - expo[0]) < 0.01

# Above critical: one log-period sampled at five points, harmonics of 1/strength
mu = 1.0
lam0 = angular_channels(mu, 5)[0][0]
nu = np.sqrt(-lam0 - 0.25)
k_top = 1e-4
kp = k_top * np.exp(-np.pi / nu * np.arange(5) / 5)
s_tot = np.array([dipole_strengths(mu, k).sum() for k in kp])
harm = np.fft.fft(1 / s_tot) / 5
mean, first, second = harm[0].real, 2 * abs(harm[1]), 2 * abs(harm[2])
repeat = dipole_strengths(mu, k_top * np.exp(-np.pi / nu)).sum() / s_tot[0]
print(f"above critical: mu = {mu} e a0, Lam_0 = {lam0:.5f}, nu = {nu:.5f}")
print(f"  momentum ratio of one period exp(pi/nu) = {np.exp(np.pi / nu):.2f}")
print(f"  mean/first harmonic of 1/strength {mean / first:.5f}, "
      f"cosh(pi nu) {np.cosh(np.pi * nu):.5f}")
print(f"  second harmonic/mean {second / mean:.1e}, strength ratio after a period {repeat:.6f}")
print(f"  max/min strength over a period {1 / np.tanh(np.pi * nu / 2)**2:.4f}")
print("  k (1/a0), dipole strength (a0^2/hartree)")
for k, s in zip(kp, s_tot):
    print(f"  {k:.3e}  {s:.5f}")
assert abs(mean / first / np.cosh(np.pi * nu) - 1) < 1e-4
assert second / mean < 1e-4 and abs(repeat - 1) < 1e-4
print("all assertions hold")
```

Running it gives:

```
well radius 2.0 a0, depth 1.4 hartree, alpha 5.0 a0^3
1p->s squared radial dipole at k = 0.09463 (a0^2/hartree):
  box diagonalization 14.4406, Jost formula 14.4432
coefficient of k^2 ln k (a0^2): numerical, formula
  1p->s: 6.6666, 6.6667; binding 0.10826 hartree
  1s->p: -1.3336, -1.3333; binding 0.71771 hartree
  1p->d: -0.1906, -0.1905; binding 0.10826 hartree
1p->s coefficient without tail: -0.0002 a0^2
1p->s coefficient with added -10/r^6: 6.6666 a0^2
1p->s: A = 5.87007 a.u., C = -3.366 a0^2
k (1/a0), sigma (a0^2), sigma/Wigner, corrected law, log term, C k^2
  0.01  0.006336  0.996583  0.996593  -0.003070  -0.000337
  0.02  0.012583  0.988157  0.988222  -0.010432  -0.001346
  0.05  0.030259  0.941384  0.941657  -0.049929  -0.008414
sigma at k = 0.02: 0.3524 Mb, electron energy 5.442 meV
critical dipole 0.63931 e a0 = 1.6250 debye
below critical: mu (e a0), Lam_0, lam_0, exponent formula, numerical
  0.2  -0.026411  -0.027148  0.94570  0.94570
     second channel exponent: formula 3.01047, numerical 3.01047
  0.4  -0.102821  -0.116361  0.76728  0.76731
     second channel exponent: formula 3.03977, numerical 3.03978
     power of the relative correction: 0.7672
above critical: mu = 1.0 e a0, Lam_0 = -0.55729, nu = 0.55433
  momentum ratio of one period exp(pi/nu) = 289.26
  mean/first harmonic of 1/strength 2.94055, cosh(pi nu) 2.94055
  second harmonic/mean 3.9e-08, strength ratio after a period 1.000000
  max/min strength over a period 2.0306
  k (1/a0), dipole strength (a0^2/hartree)
  1.000e-04  0.05000
  3.219e-05  0.06164
  1.036e-05  0.09380
  3.336e-06  0.09092
  1.074e-06  0.05963
all assertions hold
```
